# No Marcus inverted region on the lower surface for proton transfer: test program

```python
"""
Result under test: proton transfer on the lower adiabatic surface of two coupled
parabolas has a barrier only if |D|^(2/3) + (2V)^(2/3) < lam^(2/3).
Thus there is no barrier for D <= -lam, although (lam+D)^2/(4 lam) rises again.
Symbols: E1 = lam x^2 (reactant), E2 = lam (x-1)^2 + D (product),
V = coupling, D = offset of the diabatic minima, Q = energy between the minima
of the lower surface, L_fit = 4 x (lower-surface barrier at D = 0).
Energies in eV in the example; lam = 1 in the dimensionless tests.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

X = np.linspace(-1.0, 2.0, 6001)
STEP = X[1] - X[0]


def surfaces(x, lam, V, D):
    """Both adiabatic energies by diagonalizing the 2x2 Hamiltonian."""
    x = np.atleast_1d(x)
    h = np.empty((x.size, 2, 2))
    h[:, 0, 0] = lam * x**2
    h[:, 1, 1] = lam * (x - 1)**2 + D
    h[:, 0, 1] = h[:, 1, 0] = V
    return np.linalg.eigvalsh(h)


def extrema(energy):
    """Minima and maxima (x, E) on the grid, refined by a local parabola."""
    left, mid, right = energy[:-2], energy[1:-1], energy[2:]

    def refine(indices):
        points = []
        for i in indices:
            curvature = left[i] - 2 * mid[i] + right[i]
            slope = left[i] - right[i]
            points.append((X[i + 1] + STEP * slope / (2 * curvature),
                           mid[i] - slope**2 / (8 * curvature)))
        return points
    minima = refine(np.where((mid < left) & (mid <= right))[0])
    maxima = refine(np.where((mid > left) & (mid >= right))[0])
    return minima, maxima


def reaction(lam, V, D):
    """Reactant, transition state, product on the lower surface, or None."""
    minima, maxima = extrema(surfaces(X, lam, V, D)[:, 0])
    if not maxima:
        return None
    assert len(minima) == 2 and len(maxima) == 1
    return minima[0], maxima[0], minima[1]


def parabola_barrier(L, energy):
    return (L + energy)**2 / (4 * L)


def critical_offset(lam, V):
    return lam * (1 - (2 * V / lam)**(2 / 3))**1.5


def critical_Q(lam, V):
    p = (2 * V / lam)**(2 / 3)
    return -lam * ((1 - p + p * p)**1.5 + 1 - 1.5*p - 1.5*p*p + p**3) / 2


# Crossing height from a root search, on both sides of D = -lam.
for D in (-0.4, -1.3):
    crossing = brentq(lambda x: x**2 - (x - 1)**2 - D, -3, 3)
    assert abs(crossing**2 - parabola_barrier(1.0, D)) < 1e-10
    assert (crossing < 0) == (D < -1)

# Loss of the barrier located by bisection on diagonalized surfaces.
for V in (0.05, 0.1, 0.2, 0.3, 0.4):
    low, high = 0.0, 1.0
    assert reaction(1.0, V, -low) is not None
    assert reaction(1.0, V, -high) is None
    for _ in range(20):
        middle = (low + high) / 2
        if reaction(1.0, V, -middle) is None:
            high = middle
        else:
            low = middle
    # A barrier narrower than one grid step is invisible: offset error < 2e-4.
    assert abs(low - critical_offset(1.0, V)) < 2e-4

# No barrier at or below -lam for weak and strong coupling alike.
for V in (0.002, 0.02, 0.2, 0.6):
    for D in (-1.0, -1.1, -1.5):
        assert reaction(1.0, V, D) is None
assert reaction(1.0, 0.55, 0.0) is None

# At weak coupling the reactant well sits on the upper surface.
upper_minima, _ = extrema(surfaces(X, 1.0, 0.002, -1.5)[:, 1])
assert any(abs(x) < 1e-3 and abs(e) < 1e-3 for x, e in upper_minima)

# Thermoneutral barrier, and slopes of Q and of the barrier with D.
for V in (0.05, 0.2, 0.35):
    r, ts, _ = reaction(1.0, V, 0.0)
    assert abs(ts[1] - r[1] - (1 - 2 * V)**2 / 4) < 1e-7
change = 0.005
r, ts, p = reaction(1.0, 0.2, -0.1)
rp, tsp, pp = reaction(1.0, 0.2, -0.1 + change)
rm, tsm, pm = reaction(1.0, 0.2, -0.1 - change)
slope_Q = ((pp[1] - rp[1]) - (pm[1] - rm[1])) / (2 * change)
slope_B = ((tsp[1] - rp[1]) - (tsm[1] - rm[1])) / (2 * change)
assert abs(slope_Q - (p[0] - r[0])) < 1e-3
assert abs(slope_B - (ts[0] - r[0])) < 1e-3

# Most negative Q: surface just inside the limit against the closed form.
inside = 4e-4
for ratio in (0.1, 0.3, 0.5, 0.6, 0.7, 0.8):
    V = ratio / 2
    r, ts, p = reaction(1.0, V, -critical_offset(1.0, V) + inside)
    Q = p[1] - r[1]
    # Q changes more slowly than D, so the gap must lie within this window.
    assert 0 < Q - critical_Q(1.0, V) < inside
    assert abs(critical_Q(1.0, V)) < (1 - ratio)**2
    c2 = ratio**(2 / 3)
    sigma = np.sqrt(1 - c2)
    s_product = sigma * (c2 + np.sqrt(1 - c2 * sigma**2))
    assert abs(p[0] - (1 + s_product) / 2) < 1e-3

# Algebra behind |Q| < L_fit for every coupling below lam/2.
t, c = sp.symbols("t c", positive=True)
cubic = 6*t**3 + 4*t**2 - sp.Rational(67, 4)*t - sp.Rational(43, 2)
bound = t**3 - sp.Rational(3, 2)*t - 4
assert sp.expand(bound**2 - (t**2 - 3)**3 - (t - 2)*cubic) == 0
assert max(z.real for z in np.roots([6, 4, -67/4, -43/2])
           if abs(z.imag) < 1e-9) < 2
rest = 2*(1 - c**3)**2 - (1 - 3*c**2/2 - 3*c**4/2 + c**6)
assert sp.simplify(rest / c**3 - bound.subs(t, c + 1/c)) == 0

# Worked example.
lam, V, D_main, T = 4.0, 1.2, -1.2, 523.0
distance = 0.05e-9
kT = const.k * T / const.e
hbar_eVs = const.hbar / const.e
r, ts, p = reaction(lam, V, 0.0)
B0 = ts[1] - r[1]
L_fit = 4 * B0
print("Model: lam = %.2f eV, V = %.2f eV" % (lam, V))
print("Proton displacement = %.3f nm" % (distance * 1e9))
print("Temperature = %.0f K, kT = %.4f eV" % (T, kT))
print("Thermoneutral barrier = %.4f eV" % B0)
print("L_fit = %.4f eV" % L_fit)
print("Barrier lost at D = %.4f eV" % -critical_offset(lam, V))
print("Q at loss of barrier = %.4f eV" % critical_Q(lam, V))
print("Table, all in eV; fitted formula uses Q, or D if Q is absent")
print("D | Q | formula lam | formula L_fit | lower surface")
for D in (0.0, -0.3, -0.5, -0.8, -1.2, -4.8):
    found = reaction(lam, V, D)
    assert (found is not None) == (abs(D) < critical_offset(lam, V))
    if found is None:
        Q_text, B_text, used = "absent", "none", D
    else:
        used = found[2][1] - found[0][1]
        Q_text = "%.4f" % (used + 0.0 if abs(used) > 1e-9 else 0.0)
        B_text = "%.4f" % (found[1][1] - found[0][1])
    print("%.1f | %s | %.4f | %.4f | %s" % (
        D, Q_text, parabola_barrier(lam, D),
        parabola_barrier(L_fit, used), B_text))
false_barrier = parabola_barrier(L_fit, D_main)
print("Main case D = %.2f eV" % D_main)
print("False fitted barrier = %.4f eV" % false_barrier)
print("False slowing factor exp(B/kT) = %.1f" % np.exp(false_barrier / kT))

# Weak coupling, classical nuclei: thermal density of zero gap reproduces the
# inverted region. For a quantum proton the rate falls more slowly.
x_fine = np.linspace(-1, 1, 20001)


def gap_density(D):
    gap = lam * (1 - 2 * x_fine) + D
    width = 0.005
    return np.sum(np.exp(-lam*x_fine**2/kT - gap**2/(2*width**2)))


for D in (-3.2, -4.4, -4.8):
    effective = -kT * np.log(gap_density(D) / gap_density(-lam))
    assert abs(effective - parabola_barrier(lam, D)) < 1e-4
print("Classical weak-coupling activation at D = %.1f eV: %.4f eV" % (D, effective))

# Proton levels in the thermoneutral double well, heavy atoms fixed. They belong
# to the bare lower curve, without nonadiabatic terms.
kinetic = const.hbar**2 / (2 * const.m_p * distance**2) / const.e
x_q = np.linspace(-1, 2, 1801)
dx = x_q[1] - x_q[0]


def proton_levels(potential):
    off = np.full(x_q.size - 1, -kinetic / dx**2)
    return eigh_tridiagonal(potential + 2*kinetic/dx**2, off,
                            select="i", select_range=(0, 1))[0]


quantum = hbar_eVs * np.sqrt(2*lam*const.e/distance**2/const.m_p)
assert abs(proton_levels(lam * x_q**2)[0] - quantum / 2) < 1e-4
levels = proton_levels(surfaces(x_q, lam, V, 0.0)[:, 0]) - r[1]
print("Diabatic proton quantum = %.4f eV" % quantum)
print("Lowest proton level above well = %.4f eV" % levels[0])
print("Second proton level above well = %.4f eV" % levels[1])
print("Lowest level / thermoneutral barrier = %.2f" % (levels[0] / B0))

# Landau-Zener formula at the largest speed gained downhill. The proton does not
# have this speed at the crossing, and classically its energy is too low for the
# upper surface, so the value is not a hopping probability.
minima, _ = extrema(surfaces(X, lam, V, D_main)[:, 0])
drop = surfaces(0.0, lam, V, D_main)[0, 0] - minima[0][1]
speed = np.sqrt(2 * drop * const.e / const.m_p)
sweep = hbar_eVs * speed * 2 * lam / distance
hop = np.exp(-2 * np.pi * V**2 / sweep)


def two_state(time):
    return np.array([[sweep*time/2, V], [V, -sweep*time/2]])


end = 60 / sweep
start_state = np.linalg.eigh(two_state(-end))[1][:, 0].astype(complex)
path = solve_ivp(lambda time, psi: -1j * (two_state(time) @ psi),
                 (-end, end), start_state, method="DOP853",
                 rtol=1e-8, atol=1e-10)
upper_state = np.linalg.eigh(two_state(end))[1][:, 1]
hop_numeric = abs(np.vdot(upper_state, path.y[:, -1]))**2
assert abs(hop_numeric / hop - 1) < 0.03
print("Downhill energy from x = 0: %.4f eV" % drop)
print("Largest proton speed = %.3e m/s" % speed)
print("Landau-Zener formula at this speed (not reached at crossing) = %.2e" % hop)
print("Same by time propagation = %.2e" % hop_numeric)

# Sensitivity to coupling and to donor-acceptor distance.
V_weak = 0.75 * V
print("With V = %.2f eV barrier lost at D = %.4f eV"
      % (V_weak, -critical_offset(lam, V_weak)))
long_distance = 0.06e-9
lam_long = lam * (long_distance / distance)**2
found = reaction(lam_long, V, D_main)
print("Longer displacement = %.3f nm, lam = %.2f eV"
      % (long_distance * 1e9, lam_long))
print("Its barrier is lost at D = %.4f eV" % -critical_offset(lam_long, V))
assert (found is not None) == (abs(D_main) < critical_offset(lam_long, V))
barrier_long = 0.0 if found is None else found[1][1] - found[0][1]
print("Its L_fit = %.4f eV" % ((lam_long - 2*V)**2 / lam_long))
print("Its barrier at D = %.2f eV: %.4f eV" % (D_main, barrier_long))
print("verified")
```

It prints:

```
Model: lam = 4.00 eV, V = 1.20 eV
Proton displacement = 0.050 nm
Temperature = 523 K, kT = 0.0451 eV
Thermoneutral barrier = 0.1600 eV
L_fit = 0.6400 eV
Barrier lost at D = -0.6202 eV
Q at loss of barrier = -0.4845 eV
Table, all in eV; fitted formula uses Q, or D if Q is absent
D | Q | formula lam | formula L_fit | lower surface
0.0 | 0.0000 | 1.0000 | 0.1600 | 0.1600
-0.3 | -0.2390 | 0.8556 | 0.0628 | 0.0580
-0.5 | -0.3949 | 0.7656 | 0.0235 | 0.0132
-0.8 | absent | 0.6400 | 0.0100 | none
-1.2 | absent | 0.4900 | 0.1225 | none
-4.8 | absent | 0.0400 | 6.7600 | none
Main case D = -1.20 eV
False fitted barrier = 0.1225 eV
False slowing factor exp(B/kT) = 15.2
Classical weak-coupling activation at D = -4.8 eV: 0.0400 eV
Diabatic proton quantum = 0.3644 eV
Lowest proton level above well = 0.1017 eV
Second proton level above well = 0.1612 eV
Lowest level / thermoneutral barrier = 0.64
Downhill energy from x = 0: 1.0294 eV
Largest proton speed = 1.404e+04 m/s
Landau-Zener formula at this speed (not reached at crossing) = 2.20e-03
Same by time propagation = 2.20e-03
With V = 0.90 eV barrier lost at D = -1.0608 eV
Longer displacement = 0.060 nm, lam = 5.76 eV
Its barrier is lost at D = -1.6934 eV
Its L_fit = 1.9600 eV
Its barrier at D = -1.20 eV: 0.0734 eV
verified
```
